# Diffusion tail of the SPAD timing response

## Statement

A single-photon avalanche diode (SPAD) has an absorber that is only partly depleted. Its neutral layer occupies $0\le x\le w$. The depletion edge is at $x=w$ and the back of the layer at $x=0$. A minority carrier generated in this layer can trigger an avalanche after it has reached the depletion edge.

**Premises for transport**

1. Transport is one-dimensional and at low injection. The diffusion coefficient $D$, the recombination lifetime $\tau_\mathrm{rec}$ and the drift velocity $v\ge 0$ are constant in the layer. Positive $v$ points toward the depletion edge.
2. The carrier density $n(x,t)$ and the particle flux $J(x,t)$, counted positive toward $+x$, obey
$$J=vn-D\frac{\partial n}{\partial x},\qquad \frac{\partial n}{\partial t}=-\frac{\partial J}{\partial x}-\frac{n}{\tau_\mathrm{rec}} .$$
3. The depletion edge absorbs: $n(w,t)=0$.
4. The back either absorbs, $n(0,t)=0$ (case A), or reflects, $J(0,t)=0$ (case R).
5. Light creates the density $n_0(x)\ge 0$ at $t=0$. It is square-integrable and not identically zero.

**Premises for counting**

6. At most one photocarrier is present per light pulse, and dark counts are absent. A carrier that arrives at the edge triggers with a probability $P$ that does not depend on its arrival time.
7. The emission time within the pulse and the delay from the edge to the recorded count add up to a lag $s$. This lag is independent of the diffusion time and has a density $g(s)$ that vanishes outside $0\le s\le T_0$. Carriers born outside the neutral layer are recorded before $T_0$.

**Result.** Define the dimensionless drift parameter
$$p=\frac{vw}{2D}.$$
At late times the flux into the depletion region and the histogram of count times both decay as $e^{-t/\tau_1}$, with
$$\boxed{\;\frac1{\tau_1}=\frac{D\theta_1^2}{w^2}+\frac{v^2}{4D}+\frac1{\tau_\mathrm{rec}}\;}$$

- Case A: $\theta_1=\pi$ for every $v\ge0$.
- Case R: $\theta_1$ is the root of $\theta\cot\theta=-p$ in $\pi/2\le\theta<\pi$.

Without drift and recombination these become
$$\tau_1=\frac{w^2}{\pi^2D}\ \text{(A)},\qquad \tau_1=\frac{4w^2}{\pi^2D}\ \text{(R)}.$$

With a reflecting back, drift therefore enters twice: through $v^2/(4D)$ and through $\theta_1$.

## Proof

### Step 1: removing drift and recombination

Inserting the flux into the continuity equation gives
$$\frac{\partial n}{\partial t}=D\frac{\partial^2 n}{\partial x^2}-v\frac{\partial n}{\partial x}-\frac{n}{\tau_\mathrm{rec}} .$$
Write
$$n(x,t)=e^{px/w}\,e^{-\left(1/\tau_\mathrm{rec}+v^2/4D\right)t}\,u(x,t),\qquad \frac pw=\frac{v}{2D}.$$
Apart from the common prefactor, the spatial terms are
$$D\left(u''+\frac vD u'+\frac{v^2}{4D^2}u\right)-v\left(u'+\frac{v}{2D}u\right)=Du''-\frac{v^2}{4D}u .$$
The time derivative supplies $\partial u/\partial t-(1/\tau_\mathrm{rec}+v^2/4D)u$. The terms proportional to $u$ cancel, which leaves
$$\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial x^2}.$$

### Step 2: transforming the boundary conditions

An absorbing boundary stays absorbing, because the prefactor is nonzero. Hence $u(w,t)=0$, and in case A also $u(0,t)=0$.

In case R the total flux vanishes at the back, so
$$vu-D\left(u'+\frac{v}{2D}u\right)=0\quad\Longrightarrow\quad u'(0,t)=\frac pw\,u(0,t).$$
For $v>0$ this differs from $u'(0,t)=0$, and the eigenvalues of case R therefore depend on drift.

### Step 3: finding the modes

Separation, $u=\varphi(x)e^{-D\lambda t}$, gives $-\varphi''=\lambda\varphi$. This is a regular Sturm–Liouville problem with real eigenvalues and a complete orthogonal set of eigenfunctions. Multiplying by $\varphi$ and integrating by parts yields
$$\lambda\int_0^w\varphi^2\,dx=\int_0^w\varphi'^2\,dx+\frac pw\,\varphi(0)^2 ,$$
where the last term is zero in case A. The right side is positive, since $\varphi'=0$ everywhere together with $\varphi(w)=0$ would make $\varphi$ vanish. Thus $\lambda>0$. With $\lambda=\theta^2/w^2$, the solutions that vanish at the depletion edge are
$$\varphi(x)=\sin\left[\theta\left(1-\frac xw\right)\right].$$

In case A, $\varphi(0)=0$ requires $\theta_m=m\pi$ with $m=1,2,\dots$

In case R, the condition at $x=0$ reads $-\theta\cos\theta=p\sin\theta$. Here $\sin\theta$ cannot vanish, because $\cos\theta$ would then have to vanish too. Division gives
$$\theta\cot\theta=-p .$$
To locate the roots, differentiate the left side:
$$\frac{d}{d\theta}(\theta\cot\theta)=\frac{\tfrac12\sin2\theta-\theta}{\sin^2\theta}<0,$$
since $\sin2\theta<2\theta$ for $\theta>0$. Between $(m-1)\pi$ and $m\pi$ the function $\theta\cot\theta$ thus falls strictly. It is zero at $(m-\tfrac12)\pi$ and tends to $-\infty$ at $m\pi$. For $p\ge0$ each such interval contains one root, with
$$(m-\tfrac12)\pi\le\theta_m<m\pi .$$

Restoring the factor removed in Step 1, the rate of mode $m$ is
$$\frac1{\tau_m}=\frac{D\theta_m^2}{w^2}+\frac{v^2}{4D}+\frac1{\tau_\mathrm{rec}} .$$

### Step 4: computing the flux at the depletion edge

The norm of a mode is
$$\int_0^w\varphi_m^2\,dx=\frac w2N_m,\qquad N_m=1-\frac{\sin2\theta_m}{2\theta_m}.$$
In case A, $N_m=1$. In case R the root condition gives $\sin^2\theta_m=\theta_m^2/(\theta_m^2+p^2)$, and therefore
$$N_m=1+\frac{p}{p^2+\theta_m^2}.$$

At $t=0$, $u=n_0e^{-px/w}$. Projection on the modes gives the coefficients
$$c_m=\frac{2}{wN_m}\int_0^w n_0(x)\,e^{-px/w}\varphi_m(x)\,dx .$$
At the edge $n=0$, so the flux is $-D\,\partial n/\partial x$. With $\varphi_m'(w)=-\theta_m/w$,
$$J(w,t)=\sum_{m=1}^\infty A_me^{-t/\tau_m},$$
$$A_m=\frac{2D\theta_m}{w^2N_m}\int_0^w n_0(x)\,e^{p(1-x/w)}\sin\left[\theta_m\left(1-\frac xw\right)\right]dx .$$
For $t>0$ the series may be differentiated term by term. Its exponents grow as $m^2$, while the prefactors grow no faster than a power of $m$.

### Step 5: showing that the slowest mode is present

Since $\theta_1\le\pi$, the sine in $A_1$ is positive for $0<x<w$. The density $n_0$ is nonnegative and not identically zero, and $N_1>0$. Hence $A_1>0$ for every permitted generation profile. Since $\theta_2>\theta_1$, all other modes decay faster, and
$$\lim_{t\to\infty}e^{t/\tau_1}J(w,t)=A_1 .$$

### Step 6: passing from flux to histogram

For $t>T_0$ the count-time density is
$$H(t)=P\int_0^{T_0}g(s)\,J(w,t-s)\,ds
=P\sum_{m=1}^\infty A_mG_me^{-t/\tau_m},$$
$$G_m=\int_0^{T_0}g(s)\,e^{s/\tau_m}ds .$$
The bound $G_m\le e^{T_0/\tau_m}$ secures convergence for $t>T_0$. The lag changes the amplitudes and leaves the time constants unchanged. As $G_1>0$, the histogram has the same final decay time $\tau_1$ as the flux. This proves the result. $\blacksquare$

## Consequences

**Weak drift with a reflecting back.** Near $\theta=\pi/2$ the slope of $\theta\cot\theta$ is $-\pi/2$. To first order in $p$, therefore, $\theta_1=\pi/2+2p/\pi$ and $\theta_1^2=\pi^2/4+2p$. Since $2pD/w^2=v/w$,
$$\frac1{\tau_1}=\frac{\pi^2D}{4w^2}+\frac vw+\frac1{\tau_\mathrm{rec}}+O(v^2).$$
The leading effect of drift is linear in $v$. In case A it is quadratic.

**Uniform generation with a reflecting back.** Let $n_0=P_0/w$, where $P_0$ is the probability that the pulse creates a carrier in the neutral layer. With $y=1-x/w$, the integral needed for $A_1$ is
$$\int_0^1e^{py}\sin(\theta_1y)\,dy=\frac{\theta_1+e^p(p\sin\theta_1-\theta_1\cos\theta_1)}{p^2+\theta_1^2}.$$
The root condition replaces $-\theta_1\cos\theta_1$ by $p\sin\theta_1$, so
$$\frac{A_1}{P_0}=\frac{2D\theta_1}{w^2N_1}\,\frac{\theta_1+2p\,e^p\sin\theta_1}{p^2+\theta_1^2}.$$
The time integral of the slowest term, per carrier generated in the layer, is $A_1\tau_1/P_0$.

## Numerical illustration: a partly depleted Ge absorber on Si

**Photon energy.** Light of wavelength 1310 nm has a photon energy of 0.946 eV. This lies above the direct gap of Ge, 0.8 eV (Waroquiers 2013), and below the fundamental gap of Si, 1.12 eV (Wing 2021). The model accordingly places photogeneration in the Ge.

**Neutral thickness.** The absorber is p-type, and its electrons move toward a Si multiplication layer. The Ge thickness is assumed to be 2000 nm. The depleted part has an assumed uniform acceptor density $N_a=$ 10¹⁶ cm⁻³ and an assumed field drop $\Delta F=$ 10⁵ V/cm across it. With the compiled static dielectric constant $\varepsilon_r=$ 16.2 (Ioffe Institute), Gauss's law for fully ionised acceptors without mobile charge gives the depleted thickness
$$d=\frac{\varepsilon_r\varepsilon_0\,\Delta F}{qN_a}.$$
Its value is 895 nm, which leaves $w=$ 1100 nm.

**Drift velocity.** In the neutral layer the acceptor density is assumed to fall exponentially from $N_b=$ 10¹⁷ cm⁻³ at the back to $N_a$ at the depletion edge. The holes are nondegenerate, carry no current and have the local acceptor density, and the band gap is uniform. The field then has the constant magnitude $(k_BT/q)\ln(N_b/N_a)/w$ and drives electrons toward the depletion edge. The Einstein relation $D=\mu k_BT/q$ for the electron mobility $\mu$ gives
$$v=\frac Dw\ln\frac{N_b}{N_a},\qquad p=\frac12\ln\frac{N_b}{N_a}.$$
With an assumed $D=$ 50 cm²/s at 300 K, $v=$ 1.04 × 10⁶ cm/s and $p=$ 1.15.

**Decay times.** For a reflecting back, $\theta\cot\theta=-p$ has the first root $\theta_1=$ 2.08. An assumed lifetime $\tau_\mathrm{rec}=$ 1 ns is included in every entry below.

| Back boundary | $\tau_1$ without drift (ps) | $\tau_1$ with drift (ps) |
|---|---:|---:|
| Absorbing | 24.1 | 21.3 |
| Reflecting | 90.0 | 41.5 |

The entries without drift use the same $w$, $D$ and $\tau_\mathrm{rec}$ with $v=0$. If $\theta_1$ were left at $\pi/2$ while $v^2/(4D)$ was added, the reflecting case with drift would give 60.5 ps, which is too long.

For the reflecting back with drift, the second mode decays with 9.39 ps. Under assumed uniform generation in the neutral layer, the time integral of the slowest term is 0.878 per electron generated there. Once the slowest mode dominates, the model's histogram falls tenfold in every $\tau_1\ln10=$ **95.5 ps**.